# Charge transfer across a modulation-doped heterojunction and its thick-spacer limit

In a GaAs/AlGaAs model structure, doubling the undoped spacer from 20 to 40 nm lowers the calculated channel density from $3.55$ to $2.00\times10^{11}\ \mathrm{cm^{-2}}$, a factor of 1.8. Doubling it again from 80 to 160 nm lowers the density from $0.93$ to $0.28\times10^{11}\ \mathrm{cm^{-2}}$, a factor of 3.3. Inverse proportionality would give 2 both times. One departure comes from energy spent outside the spacer, the other from residual acceptors. With the acceptors removed, the inverse law appears as a limit.

## 1. The simplest case: a capacitor

Let the interface lie at $z=0$, with the well material at $z>0$ and the barrier material at $z<0$. The barrier is undoped over the spacer $-d<z<0$ and n-doped beyond it. The conduction-band offset is $\Delta E_c$, and the donor level lies $E_d$ below the barrier band edge. Energies are measured from the well band edge at the interface.

An electron that leaves a donor for the bottom of the well gains

$$V=\Delta E_c-E_d .$$

Transfer leaves positive donors behind and builds up a field that opposes further transfer. Suppose first that both charges are thin sheets of density $n$ and that the channel costs no energy. Gauss's law gives an electron-energy slope $e^2n/\varepsilon_b$ in the spacer, where $\varepsilon_b$ is the absolute permittivity of the barrier. Transfer stops when the drop across the spacer equals the gain:

$$\frac{e^2nd}{\varepsilon_b}=V,\qquad n_\infty(d)=\frac{\varepsilon_bV}{e^2d}. \tag{1}$$

The example uses rough typical values for AlGaAs with about 35 % aluminium: $\Delta E_c=0.30$ eV, $E_d=0.10$ eV and relative permittivity 12.0. With $e^2/\varepsilon_0=18.095$ eV nm and $d=20$ nm,

$$n_\infty=\frac{12.0\times0.20}{18.095\times20}\ \mathrm{nm^{-2}}=6.63\times10^{11}\ \mathrm{cm^{-2}}.$$

The density quoted at the start is little more than half of this.

## 2. Giving the donor charge a width

Let $N_D$ be the net donor density and let donors be ionized over a width $w$ next to the spacer. This is the depletion approximation. Allow also for a fixed negative charge $N_a$ per area from residual acceptors in the well material. Neutrality requires

$$N\equiv n+N_a=N_Dw. \tag{2}$$

Let $\phi(z)$ be the electrostatic energy of an electron, with $\phi(0)=0$. Since an electron's energy is $-e$ times the electric potential, Poisson's equation reads

$$\frac{d}{dz}\left(\varepsilon\frac{d\phi}{dz}\right)=e^2\times(\text{net positive number density}).$$

The slope vanishes in the neutral donor layer. In the depleted layer it is therefore $e^2N_D(z+d+w)/\varepsilon_b$, which reaches $e^2N/\varepsilon_b$ at $z=-d$ and stays constant across the spacer. The two rises in energy toward the interface are

$$P=\frac{e^2N_Dw^2}{2\varepsilon_b}=\frac{e^2N^2}{2\varepsilon_bN_D},\qquad S=\frac{e^2Nd}{\varepsilon_b}. \tag{3}$$

In the neutral layer $\phi=-(S+P)$, so the barrier edge there lies at $\Delta E_c-S-P$. Slight compensation leaves the donor level partly occupied, and at low temperature this pins the Fermi level to it. Hence

$$E_F=\Delta E_c-S-P-E_d=V-S-P. \tag{4}$$

The donor layer must be thick enough to retain a neutral part.

To see what the donor width does alone, set $E_F=0$ and $N_a=0$. Multiplying (4) by $2\varepsilon_bN_D/e^2$ gives

$$n^2+2N_Dd\,n-\frac{2\varepsilon_bN_DV}{e^2}=0.$$

The positive root is

$$n=-N_Dd+\sqrt{N_D^2d^2+\frac{2\varepsilon_bN_DV}{e^2}}
=\frac{2\varepsilon_bN_DV/e^2}{N_Dd+\sqrt{N_D^2d^2+2\varepsilon_bN_DV/e^2}} .$$

The second form follows on multiplying and dividing by the sum of the root and $N_Dd$. It shows both limits. Without a spacer, $n=\sqrt{2\varepsilon_bN_DV/e^2}$, which is finite. For $d\gg\sqrt{2\varepsilon_bV/(e^2N_D)}$ the denominator tends to $2N_Dd$ and (1) returns. For $N_D=10^{18}\ \mathrm{cm^{-3}}=10^{-3}\ \mathrm{nm^{-3}}$ this length is 16 nm.

## 3. Giving the channel an energy

The channel electrons are confined and fill a band of in-plane states. I treat them in the Hartree approximation, with one occupied subband and a hard wall at the interface. Take the normalized trial function

$$\psi(z)=\sqrt{b^3/2}\;z\,e^{-bz/2},\qquad z>0 .$$

**Kinetic energy.** Differentiation gives $\psi'=\sqrt{b^3/2}\,(1-bz/2)e^{-bz/2}$, so

$$\int_0^\infty\psi'^2dz=\frac{b^3}{2}\left(\frac1b-\frac1b+\frac{1}{2b}\right)=\frac{b^2}{4},\qquad T=\frac{\hbar^2b^2}{8m}.$$

**Acceptor field.** The acceptor charge extends far beyond the channel, so its field is nearly uniform there. Its energy is $e^2N_az/\varepsilon_w$, with $\varepsilon_w$ the well permittivity. Since $\langle z\rangle=(b^3/2)(3!/b^4)=3/b$, the mean is $A=3e^2N_a/(\varepsilon_wb)$.

**Field of the other channel electrons.** The slope at $z$ comes from the electrons beyond $z$, a fraction

$$R(z)=\int_z^\infty\psi^2dz'=e^{-x}\left(1+x+\frac{x^2}{2}\right),\qquad x=bz.$$

The potential is $(e^2n/\varepsilon_w)\int_0^zR\,dz'$. Averaging over $\psi^2$ and exchanging the order of integration turns the double integral into $\int_0^\infty R^2dz$. With $\int_0^\infty x^ke^{-2x}dx=k!/2^{k+1}$,

$$\int_0^\infty R^2dz=\frac1b\int_0^\infty e^{-2x}\left(1+2x+2x^2+x^3+\frac{x^4}{4}\right)dx$$
$$=\frac1b\left(\frac12+\frac12+\frac12+\frac38+\frac3{16}\right)=\frac{33}{16b},$$

and the mean is $H=33e^2n/(16\varepsilon_wb)$.

The total energy per electron is $T+A+H/2$, because each pair must be counted once. Setting its derivative with respect to $b$ to zero,

$$\frac{\hbar^2b}{4m}=\frac{e^2}{\varepsilon_wb^2}\left(3N_a+\frac{33n}{32}\right),$$
$$b^3=\frac{12me^2}{\varepsilon_w\hbar^2}\,X,\qquad X=N_a+\frac{11n}{32}. \tag{5}$$

The cost of adding an electron at the subband bottom is $d[n(T+A+H/2)]/dn$. The change of $b$ does not contribute at the minimum, and $H\propto n$, so the cost is $E_0=T+A+H$, with the full $H$. Equation (5) gives $e^2/\varepsilon_w=\hbar^2b^3/(12mX)$. Also $3N_a+33n/16=6X-3N_a$. Therefore

$$E_0=\frac{\hbar^2b^2}{8m}+\frac{\hbar^2b^2}{12mX}(6X-3N_a)
=\frac{\hbar^2b^2}{m}\left(\frac58-\frac{N_a}{4X}\right). \tag{6}$$

Both factors increase or stay constant as $n$ increases, so $E_0$ rises with $n$. For $N_a=0$, $E_0=5\hbar^2b^2/(8m)\propto n^{2/3}$. For an empty channel, $X=N_a$ and $E_0=3\hbar^2b^2/(8m)$.

With spin included, the in-plane density of states is $D=m/(\pi\hbar^2)$, so at low temperature $E_F=E_0+n/D$. Inserting this in (4) gives the transfer equation

$$V=E_0(n)+\frac nD+\frac{e^2(n+N_a)d}{\varepsilon_b}+\frac{e^2(n+N_a)^2}{2\varepsilon_bN_D}. \tag{7}$$

Every term on the right that depends on $n$ rises with it, so there is at most one root. Solving the quadratic in $N$ as in section 2 gives the equivalent form

$$n+N_a=-N_Dd+\sqrt{N_D^2d^2+\frac{2\varepsilon_bN_D(V-E_F)}{e^2}},$$

which is still implicit, since $E_F$ depends on $n$.

**The 20 nm example.** The well has mass $0.067\,m_0$ and relative permittivity 12.9. Acceptors of density $N_A=10^{14}\ \mathrm{cm^{-3}}$ are depleted until the band has bent by about 1.5 eV. This assumes a thick well layer, since the depleted width comes to 4.6 µm. A depleted width $W$ bends it by $e^2N_AW^2/(2\varepsilon_w)$, and $N_a=N_AW$, so

$$N_a=\sqrt{\frac{2\varepsilon_wN_A(1.5\ \mathrm{eV})}{e^2}}=0.462\times10^{11}\ \mathrm{cm^{-2}}.$$

The root of (7) is $n=3.55\times10^{11}\ \mathrm{cm^{-2}}$, with $b=0.292\ \mathrm{nm^{-1}}$ and $w=4.0$ nm. In the order of (7), the energy budget is

$$54.0+12.7+121.1+12.2=200.0\ \mathrm{meV}.$$

The spacer takes 61 % of $V$. The capacitor estimate gave it everything. Confinement is the largest of the other costs.

A numerical Schrödinger–Poisson solution tests this result. It keeps the hard wall but uses neither the trial function nor the depletion approximation, and at 4.2 K it gives $3.57\times10^{11}\ \mathrm{cm^{-2}}$. At 10, 40 and 80 nm the two also agree within 0.5 % of the density. With these parameters 10 nm is about the thinnest spacer for which one subband suffices, because for thinner ones the second subband begins to fill. This holds for the hard wall; with a finite barrier the onset moves to about 11.5 nm.

## 4. The thick-spacer limit without acceptors

Set $N_a=0$ and collect all costs outside the spacer in

$$G(n)=E_0(n)+\frac nD+\frac{e^2n^2}{2\varepsilon_bN_D},\qquad V=G(n)+\frac{e^2nd}{\varepsilon_b}. \tag{8}$$

Since $G\ge0$, we have $n\le\varepsilon_bV/(e^2d)$, so $n\to0$ as $d\to\infty$. At zero temperature, which (8) assumes, each term of $G$ vanishes with $n$, so $G\to0$ as well. Rearranging (8),

$$nd=\frac{\varepsilon_b}{e^2}\,[V-G(n)]\;\longrightarrow\;\frac{\varepsilon_bV}{e^2}. \tag{9}$$

This is the inverse proportionality. The approach is from below: a larger $d$ at fixed $n$ would raise the right side of (8), so $n$ must fall, $G$ falls with it, and $nd$ rises.

Physically, the spacer drop needs charge times distance, while the other costs need charge alone. As the charge becomes dilute, the spacer takes nearly all of $V$. "Thick" therefore means $G\ll V$, and $d\gg w$ is not sufficient. At 300 nm without acceptors $w$ is only 0.4 nm, yet the density is still 6.6 % below (1).

**Rate of approach.** Dividing (9) by its limit gives $n/n_\infty=1-G(n)/V$. At small $n$ the term $E_0\propto n^{2/3}$ dominates $G$, and to leading order $n$ may be replaced by $n_\infty$:

$$\frac n{n_\infty}\simeq1-\frac{E_0(n_\infty)}V,\qquad \frac{E_0(n_\infty)}V\propto d^{-2/3}. \tag{10}$$

The calculated ratio is 0.934 at 300 nm, 0.959 at 600 nm and 0.991 at 6000 nm. At 300 nm, (5) and (6) with $n_\infty=0.442\times10^{11}\ \mathrm{cm^{-2}}$ give $E_0=12.2$ meV. Thus (10) predicts a deficit of 6.1 %, against 6.6 % from the full equation.

These ratios are for zero temperature. At a fixed nonzero temperature a sufficiently dilute channel is no longer degenerate, and its Fermi level falls with the logarithm of $n$ instead of approaching the band edge. At 4.2 K this lifts the one-subband ratio just above 1 at a spacer of 20 µm. About half of the electrons then occupy higher states; with these and the thermal shift of the pinned donor level the ratio passes 1 near 10 µm. Both lie far beyond practical thicknesses.

**Local exponent.** Differentiating (8) at fixed $V$,

$$0=\left(G'+\frac{e^2d}{\varepsilon_b}\right)\frac{dn}{dd}+\frac{e^2n}{\varepsilon_b}.$$

Multiplying $-dn/dd$ by $d/n$, and then numerator and denominator by $n$, gives

$$s\equiv-\frac{d\ln n}{d\ln d}=\frac{S}{S+nG'}
=\frac{S}{S+\frac23E_0+n/D+2P}<1. \tag{11}$$

The factors $\frac23$, 1 and 2 are the powers of $n$ in the three costs. Between 300 and 600 nm the mean exponent from (7) is 0.962. The Schrödinger–Poisson solution gives 0.961.

**Range of the one-subband form.** Without acceptors, the well potential levels off far from the interface at

$$\frac{e^2n}{\varepsilon_w}\int_0^\infty R\,dz=\frac{3e^2n}{\varepsilon_wb}=\frac{8}{11}\frac{\hbar^2b^2}{m},$$

where the last step uses (5). The Fermi level must lie below this edge, or electrons would spread into the well material. With $E_0=\frac58\hbar^2b^2/m$, this requires

$$\frac nD<\left(\frac8{11}-\frac58\right)\frac{\hbar^2b^2}{m}=\frac{9}{88}\frac{\hbar^2b^2}{m}.$$

The left side varies as $n$ and the right as $n^{2/3}$, so dilute channels satisfy it. With these trial-function numbers it means $n<0.89\times10^{11}\ \mathrm{cm^{-2}}$, or $d>131$ nm. That is only a rough guide, because the bound varies as the cube of a small difference between two approximate energies. Solving the one-subband Hartree problem numerically tightens it to about $n<0.43\times10^{11}\ \mathrm{cm^{-2}}$, or $d>290$ nm. Even then some thermal occupation above the lowest subband remains possible. The numerical solution finds a 2.8 % share there at 300 nm and 4.2 K.

## 5. What residual acceptors change

Now keep $N_a>0$ fixed. As the spacer thickens, the acceptors still demand their share of donor charge, and the channel receives the remainder. Setting $n=0$ in (7) and solving for $d$ gives the spacer at which nothing remains:

$$d_c=\frac{\varepsilon_b[V-E_0(0)]}{e^2N_a}-\frac{N_a}{2N_D}. \tag{12}$$

With $\varepsilon_bV/e^2=132.6\times10^{11}\ \mathrm{cm^{-2}\,nm}$ and $E_0(0)=15.4$ meV,

$$d_c=\frac{132.6}{0.462}\left(1-\frac{15.4}{200}\right)\mathrm{nm}-0.2\ \mathrm{nm}\approx265\ \mathrm{nm}.$$

The numerical solution has $0.11\times10^{11}\ \mathrm{cm^{-2}}$ in the channel at $0.8\,d_c$ and practically none at $1.2\,d_c$, with the same fixed $N_a$.

The exponent changes too. Differentiating (7) as before, with $S=e^2Nd/\varepsilon_b$ and $G'$ the derivative of all non-spacer costs with respect to $n$,

$$s=\frac{S}{nG'+(n/N)S}. \tag{13}$$

This exceeds 1 when $(1-n/N)S>nG'$, that is, when

$$\frac{e^2N_ad}{\varepsilon_b}>nG'. \tag{14}$$

The left side is the part of the spacer drop caused by the acceptor charge. At 20 nm it is 14 meV, while the calculated exponent 0.70 implies $nG'\approx65$ meV. At 80 nm it is 56 meV, and the exponent 1.31 implies $nG'\approx16$ meV. This accounts for the two doublings at the start: the first is governed by the costs of channel and donor layer, the second by the acceptors. The second factor therefore depends on the thickness of the well material. If only 1 µm of it held acceptors and the field vanished behind that layer, $N_a$ would be $0.10\times10^{11}\ \mathrm{cm^{-2}}$ and the factor about 2.0, because the two departures then nearly cancel. What lies behind the layer matters as much. A semi-insulating substrate that pins the Fermi level about 0.75 eV below the band edge at 1 µm depth imposes a field equivalent to $N_a\approx0.6\times10^{11}\ \mathrm{cm^{-2}}$, and the factor is then about 5.

The exponent passes through 1 between 40 and 80 nm, but this crossing is not the inverse law. There $nd$ has a maximum. Its largest tabulated value, at 40 nm, is $2.004\times40=80\times10^{11}\ \mathrm{cm^{-2}\,nm}$, or 60 % of the limit in (9). A range that follows (1) closely needs $G\ll V$ and $N_a\ll n$ together, and this acceptor density leaves no such range.

The spacer itself has been taken as free of charge, which (9) also requires. Ionized acceptors of uniform density $N_s$ in the spacer would add $e^2N_sd^2/(2\varepsilon_b)$ to its energy drop, as much as an extra $N_sd/2$ in $N_a$ would. This share grows with $d$. For $N_s=10^{15}\ \mathrm{cm^{-3}}$ it is $0.08\times10^{11}\ \mathrm{cm^{-2}}$ at 160 nm, no longer small beside the channel density there.

## 6. How far the numbers can be trusted

The following shifts refer to the 20 nm spacer and are relative to $3.55\times10^{11}\ \mathrm{cm^{-2}}$.

A finite barrier lets the wave function enter the AlGaAs, which lowers the confinement energy. The numerical density rises from its hard-wall value $3.57\times10^{11}\ \mathrm{cm^{-2}}$ by $0.20\times10^{11}\ \mathrm{cm^{-2}}$, or 6 %, to $3.77\times10^{11}\ \mathrm{cm^{-2}}$. Refining the mesh from 0.5 to 0.25 nm moves that value by $0.002\times10^{11}\ \mathrm{cm^{-2}}$.

Exchange can be estimated for a strictly two-dimensional gas. The shift at the Fermi wave number $k_F=\sqrt{2\pi n}$ is the interaction $e^2/(2\varepsilon_wq)$ summed over the filled disc. In polar coordinates centred on the rim, the area element cancels $1/q$ and leaves the chord length:

$$\Sigma_x=-\frac{e^2}{8\pi^2\varepsilon_w}\int_{-\pi/2}^{\pi/2}2k_F\cos\theta\,d\theta=-\frac{e^2k_F}{2\pi^2\varepsilon_w}.$$

Adding this to $E_F$ raises $n$ by about 6 %. This is an overestimate, because the channel is not thin compared with $1/k_F$. Averaging the interaction over the trial density reduces the shift to about 0.6 of the two-dimensional value, and the rise in $n$ to about 4 %. Since $\Sigma_x\propto n^{1/2}$ also vanishes with $n$, the limit (9) survives. The term falls more slowly than $E_0$, however, and in such estimates it would lift the density above (1) once the channel is as dilute as roughly $10^7\ \mathrm{cm^{-2}}$. Correlation and disorder, both left out here, cannot be ignored in so dilute a gas.

In real AlGaAs of this composition the silicon donor is a deep centre that stops exchanging electrons on cooling, roughly near 130 K. The channel density then depends on cooling and illumination, which breaks the assumption of equilibrium with one sharp level. Computing the equilibrium at 130 K instead of 4.2 K changes $n$ by about 0.1 %, for the assumed compensation of 10 %. So small a change results from opposing thermal shifts that nearly cancel: with 1 % compensation $n$ rises by about 2 %, and with 30 % it falls by about 4 %. The effective donor depth matters far more: a change of 0.05 eV either way moves $n$ by about $1.0\times10^{11}\ \mathrm{cm^{-2}}$, or 29 %. The chosen parameters and the resulting density, a few times $10^{11}\ \mathrm{cm^{-2}}$, are of the usual order for such structures.

Two further conditions concern the doped layer. A surface barrier of about 0.8 eV would deplete some 30 nm of it from the other side, so at this doping a uniform layer must exceed about 35 nm to keep a neutral part. With the donor occupation held at its low-temperature value, a simple estimate gives $7\times10^{16}$ free electrons per $\mathrm{cm^3}$ in the barrier at 300 K, against $1\times10^{14}$ at 130 K. These electrons leave further donors ionized, and including this in the neutrality condition lowers the 300 K value to about $5\times10^{16}\ \mathrm{cm^{-3}}$. Both 300 K values count the $\Gamma$ valley only; the L and X valleys, roughly 0.1 eV higher at this composition, would raise the second to about $9\times10^{16}\ \mathrm{cm^{-3}}$. Even the $\Gamma$ value is a large fraction of the compensating charge, about $1.1\times10^{17}\ \mathrm{cm^{-3}}$, so the pinning in (4) is no longer reliable and the doped layer can conduct in parallel. The numerical output lists the parameters and the main results.

## Table of computed values

```
offset 0.30 eV, donor depth 0.10 eV, V 0.20 eV
permittivity: barrier 12.0, well 12.9
mass: barrier 0.096, well 0.067 m0
net donors 1.0e+18 cm^-3, compensation 0.10
acceptors 1.0e+14 cm^-3, bending 1.5 eV
depletion charge Na 0.462 1e11 cm^-2
e^2/eps0 18.0951 eV nm, hbar^2/m0 0.07620 eV nm^2
density of states D 0.280 1e11 cm^-2/meV
EXAMPLE spacer 20 nm: n 3.554 1e11 cm^-2
trial parameter b 0.2921 nm^-1
depleted donor width 4.02 nm
subband E0 54.0 meV, filling n/D 12.7 meV
spacer drop 121.1 meV
donor drop 12.2 meV
limit law eb V/(e^2 d) 6.632 1e11 cm^-2
TABLE with Na: d nm, n and limit law in 1e11 cm^-2, exponent
      5    6.857   26.526   0.274
     10    5.324   13.263   0.467
     20    3.554    6.632   0.703
     40    2.004    3.316   0.955
     80    0.926    1.658   1.309
    160    0.280    0.829   2.462
solver, hard wall, 4.2 K, with Na: d nm, n 1e11 cm^-2
     10    5.349
     20    3.567
     40    2.009
     80    0.929
TABLE Na=0: d nm, n 1e11 cm^-2, n/limit law, exponent
    200   0.60519  0.9126  0.9347
    300   0.41279  0.9337  0.9516
    600   0.21192  0.9587  0.9706
   2000   0.06511  0.9818  0.9874
   6000   0.02191  0.9914  0.9941
limit of n d 132.63 1e11 cm^-2 nm
solver Na=0: n(300 nm) 0.41295 1e11 cm^-2
solver Na=0: n(600 nm) 0.21210 1e11 cm^-2
exponent 300-600 nm: solver 0.9612, formula 0.9619
solver Na=0, 300 nm: upper-subband share 0.028
Na=0 one-subband bound: n 0.893 1e11 cm^-2, d 131 nm
cutoff spacer with Na 265 nm, E0(n=0) 15.4 meV
solver n at 0.8 cutoff 0.110 1e11 cm^-2
solver n at 1.2 cutoff 1.0e-44 1e11 cm^-2
NEGLECTED at 20 nm, shifts of n in 1e11 cm^-2:
  trial function (solver - formula) +0.012
  barrier penetration +0.203
  130 K instead of 4.2 K -0.004
  exchange, 2D estimate +0.225
  donor depth 0.05 eV less +1.021
  donor depth 0.05 eV more -1.039
solver with penetration n 3.770 1e11 cm^-2
mesh shift 0.5->0.25 nm +0.0024 1e11 cm^-2
cell shift 150->200 nm -0.0000 1e11 cm^-2
second subband minus E_F 4.3 meV, share 0.0000
exchange equals E0+n/D (Na=0) at n 3.4e+07 cm^-2
free barrier electrons, estimate: 130 K 1.3e+14, 300 K 7.0e+16 cm^-3
spacer field 0.0606 MV/cm
surface depletion 30.5 nm for a 0.8 eV surface barrier
```
